# Cube-Root Spreading of a Delta-Doped Sheet with Concentration-Proportional Diffusivity

## The situation

A silicon crystal is grown with boron confined to a layer about one nanometre thick. Later steps keep the wafer hot, and the boron spreads. How wide does the layer become, and what shape does it take?

A simple first answer is a Gaussian whose width grows as the square root of time. It assumes a diffusivity $D$ independent of the dopant concentration $C$. In a heavily doped layer the dopant changes the hole density, and the hole density changes the dopant's mobility. I begin with constant $D$, then let $D$ grow with $C$.

Conventions: $x$ is the distance from the original sheet, $C(x,t)$ is atoms per volume, and $J$ is the atom flux, positive towards $+x$. The dose $Q=\int C\,dx$ is atoms per area. The crystal is treated as unbounded and no dopant is lost, so

$$\frac{\partial C}{\partial t}=-\frac{\partial J}{\partial x}.$$

## Stage 1: constant diffusivity

Take $J=-D\,\partial C/\partial x$ with $D$ constant and all the dose at $x=0$ initially. The equation is linear, so $Q$ only scales $C$ and cannot affect the width. An ideal sheet has no thickness, which leaves $D$ and $t$ to supply the one available length, $L=\sqrt{Dt}$. Write

$$C=\frac{Q}{L}f(\xi),\qquad \xi=\frac{x}{L},\qquad \int f\,d\xi=1 .$$

At fixed $x$, $\partial\xi/\partial t=-\xi\dot L/L$. Therefore, for any $L(t)$,

$$\frac{\partial C}{\partial t}=-\frac{Q\dot L}{L^2}\,(f+\xi f')=-\frac{Q\dot L}{L^2}(\xi f)'. \tag{1}$$

Here $\dot L/L=1/(2t)$. The diffusion term is $DQf''/L^3=Qf''/(tL)$, because $L^2=Dt$. Equating the two sides and cancelling $Q/(tL)$ gives

$$f''+\tfrac12(\xi f)'=0\quad\Rightarrow\quad f'+\tfrac12\xi f=0 .$$

The integration constant vanishes because $f'=0$ at the centre by symmetry. Thus $f\propto e^{-\xi^2/4}$, and normalization gives

$$C=\frac{Q}{\sqrt{4\pi Dt}}\,e^{-x^2/4Dt},$$

with rms width $\sqrt{2Dt}$.

The mean drift velocity of the atoms at $x$ is useful for comparison:

$$v=\frac{J}{C}=-\frac{D}{C}\frac{\partial C}{\partial x}=\frac{x}{2t}.$$

It grows without limit with distance, and the profile has no edge. Far out, $D$ is as large as at the centre although almost no dopant is present. That is the feature which will change.

## Stage 2: why the diffusivity depends on concentration

Boron is an acceptor, present mainly as fixed ions $\mathrm B^-$. It moves by pairing with a silicon self-interstitial. In the dominant channel assumed here, the mobile pair is neutral and contains one hole's charge:

$$\mathrm B^-+\mathrm I^0+\mathrm h^+\rightleftharpoons(\mathrm{BI})^0 .$$

Suppose this reaction is in local equilibrium, neutral interstitials have their uniform equilibrium concentration, carriers are nondegenerate, and pairs are a small fraction of the boron. Mass action then makes the pair concentration proportional to $pC$, where $p$ is the hole density. A neutral pair feels no electric force, so its flux is purely diffusive:

$$J=-\frac{D_i}{n_i}\frac{\partial(pC)}{\partial x}. \tag{2}$$

The prefactor is fixed by intrinsic material: when $p=n_i$ everywhere, (2) must reduce to $J=-D_i\,\partial C/\partial x$. Here $n_i$ is the intrinsic carrier density at the anneal temperature and $D_i$ is the intrinsic dopant diffusivity.

If charge neutrality holds locally, $p-n=C$ with $pn=n_i^2$. Eliminating $n$ gives $p^2-Cp-n_i^2=0$, whose positive root is

$$p=\frac C2+\sqrt{\frac{C^2}{4}+n_i^2}. \tag{3}$$

Then $pC$ depends on $C$ alone, and (2) has an effective diffusivity

$$D(C)=\frac{D_i}{n_i}\frac{d(pC)}{dC}.$$

Two limits check this expression.

- For $C\ll n_i$, $p\to n_i$ and $D\to D_i$. Stage 1 is recovered.
- For $C\gg n_i$, $p\to C$, so $pC\to C^2$ and

$$D=\beta C,\qquad \beta=\frac{2D_i}{n_i}. \tag{4}$$

The factor 2 can be traced by expanding (2):

$$J=-D_i\frac p{n_i}\left(\frac{\partial C}{\partial x}+\frac Cp\frac{\partial p}{\partial x}\right).$$

The first term is diffusion down the ion gradient. The second has the form of ion drift in the built-in field of the nonuniform holes; here it arises because a larger share of the boron forms pairs where holes are denser. When $p=C$ the terms are equal.

## Stage 3: a sheet with $D=\beta C$

The equation is now

$$\frac{\partial C}{\partial t}=\beta\frac{\partial}{\partial x}\left(C\frac{\partial C}{\partial x}\right). \tag{5}$$

A rough estimate gives the exponent. A layer of width $w$ has $C\sim Q/w$ and hence $D\sim\beta Q/w$. Putting this into $w^2\sim Dt$ gives $w^3\sim\beta Qt$. As the layer spreads it dilutes, and dilution slows further spreading.

For the full profile, set $L=(\beta Qt)^{1/3}$. This is a length: $\beta$ has unit cm$^5$/s and $Q$ has unit cm$^{-2}$. Again write $C=(Q/L)f(\xi)$, $\xi=x/L$. Equation (1) still holds, now with $\dot L/L=1/(3t)$:

$$\frac{\partial C}{\partial t}=-\frac{Q}{3tL}(\xi f)'.$$

On the right of (5), $\partial C/\partial x=Qf'/L^2$, so

$$\beta\frac{\partial}{\partial x}\left(C\frac{\partial C}{\partial x}\right)=\frac{\beta Q^2}{L^4}(ff')'=\frac{Q}{tL}(ff')',$$

where the last step used $L^3=\beta Qt$. Cancelling $Q/(tL)$,

$$(ff')'+\tfrac13(\xi f)'=0\quad\Rightarrow\quad ff'+\tfrac13\xi f=0. \tag{6}$$

The constant is zero because both terms vanish at the centre of a symmetric profile. Factoring,

$$f\left(f'+\frac{\xi}{3}\right)=0 .$$

At each point either $f=0$ or $f'=-\xi/3$. The second choice integrates to

$$f=\frac{b^2-\xi^2}{6}.$$

The two pieces must join continuously: a jump in $f$ would make $ff'=\tfrac12(f^2)'$ infinite, whereas (6) keeps it finite. The parabola therefore stops where it reaches zero, at $\xi=\pm b$. Continuing it further would make the concentration negative. The dose fixes $b$:

$$1=\int_{-b}^{b}\frac{b^2-\xi^2}{6}\,d\xi=\frac16\left(2b^3-\frac{2b^3}{3}\right)=\frac{2b^3}{9},\qquad b^3=\frac92 .$$

With $w=bL$, the height is $C_0=Qb^2/(6L)=Qb^3/(6w)=3Q/(4w)$. Hence

$$C=C_0\left(1-\frac{x^2}{w^2}\right)\ \text{for } |x|<w,\qquad C=0\ \text{outside}, \tag{7}$$

$$w=\left(\frac{9\beta Qt}{2}\right)^{1/3},\qquad C_0=\frac{3Q}{4w}. \tag{8}$$

Here $w$ is the half-width. Eight times the time doubles it and halves the peak. At fixed time and $\beta$, doubling the dose widens the layer by $2^{1/3}\approx1.26$.

**Check at the edge.** The slope of $C$ jumps at $x=w$, so (5) cannot be applied there in its differentiated form. Conservation requires that no atoms be created at the edge and that the edge move with the atoms. The flux $-\beta C\,\partial C/\partial x$ vanishes at the edge because $C$ does, so it matches the zero flux outside. The velocity inside is

$$v=-\beta\frac{\partial C}{\partial x}=\frac{2\beta C_0x}{w^2},\qquad v(w)=\frac{2\beta C_0}{w}=\frac{3\beta Q}{2w^2}.$$

Differentiating $w^3=9\beta Qt/2$ gives $3w^2\dot w=9\beta Q/2$, or $\dot w=3\beta Q/(2w^2)$: the same speed. In Stage 1 the outermost atoms had unlimited velocity. Here the diffusivity dies out with the concentration, the velocity stays finite, and an edge survives.

## Stage 4: a real sheet has a thickness

The scaling argument assumed a sheet of zero thickness. To see whether the starting shape matters, follow the atoms instead of fixed positions. Let $x(m,t)$ be the position below which a fraction $m$ of the dose lies:

$$\int_{-\infty}^{x(m,t)}C\,dx'=mQ .$$

Consider profiles that occupy one connected region and fall to zero at its ends during the anneal. Subscripts $m$ and $t$ denote derivatives. Differentiating with respect to $m$ gives $Cx_m=Q$. Differentiating with respect to $t$ gives $Cx_t-J=0$, since the atoms to the left change at the rate $-J$. Thus

$$x_t=\frac JC=-\beta\frac{\partial C}{\partial x}=-\beta\frac{C_m}{x_m}=-\frac{\beta}{Q}CC_m=-\frac{\beta Q}{2}\frac{\partial}{\partial m}\left(\frac1{x_m^2}\right).$$

The last step used $C=Q/x_m$. Let $x$ and $y$ describe two solutions of equal dose, and define their squared distance $E=\int_0^1(x-y)^2dm$. Then

$$\frac{dE}{dt}=2\int_0^1(x-y)(x_t-y_t)\,dm=-\beta Q\int_0^1(x-y)\frac{\partial}{\partial m}\left(\frac1{x_m^2}-\frac1{y_m^2}\right)dm .$$

Integrate by parts. The boundary terms vanish because $1/x_m^2=C^2/Q^2$ is zero at the ends. What remains is

$$\frac{dE}{dt}=\beta Q\int_0^1(x_m-y_m)\left(\frac1{x_m^2}-\frac1{y_m^2}\right)dm=-\beta Q\int_0^1\frac{(x_m-y_m)^2(x_m+y_m)}{x_m^2y_m^2}\,dm\le0. \tag{9}$$

Two solutions can never move apart in this rms sense. This has two consequences within the class considered.

First, if both solutions shrink onto the same plane as $t\to0$, then $E$ starts at zero and stays there. The parabola is therefore the unique solution from an ideal sheet, and the scaling assumption of Stage 3 is justified.

Second, compare a real sheet with the parabola, which starts with every atom at $x=0$. Their initial distance is the sheet's rms width $\sigma_0$ about $x=0$. It stays at or below $\sigma_0$ while $w$ grows, so the starting shape becomes relatively unimportant.

**Numerical test.** I solved (5) by finite differences from a lopsided sheet: a block 15 cells wide, joined to one 30 cells wide at one third of its concentration. The ideal half-width at the end was 200 cells. With each profile centred on its mean position, the rms distance to the parabola fell as follows.

| Fraction of final time | Distance (cells) |
|---|---|
| 0 | 12.8 |
| 0.001 | 5.5 |
| 0.01 | 1.8 |
| 0.1 | 0.42 |
| 1 | 0.09 |

At the end, the largest difference in concentration was 0.28 % of the peak. Over the last decade of time the rms width grew with exponent 0.329, slightly below $1/3$. A finite start has this effect when it is itself parabolic: integrating $3w^2\dot w=9\beta Q/2$ from half-width $w_0$ gives $w^3=w_0^3+9\beta Qt/2$, and hence

$$\frac{d\ln w}{d\ln t}=\frac13\,\frac{9\beta Qt/2}{w_0^3+9\beta Qt/2}<\frac13 .$$

## Stage 5: numbers for boron in silicon

Take an anneal at 800 °C (1073 K) for 1800 s with $Q=5\times10^{13}$ cm$^{-2}$. Rough typical material values are $n_i=2\times10^{18}$ cm$^{-3}$ and $D_i=4\times10^{-17}$ cm$^2$/s. From (4),

$$\beta=\frac{2(4\times10^{-17})}{2\times10^{18}}=4\times10^{-35}\ \text{cm}^5/\text{s}.$$

Then

$$w^3=4.5\,(4\times10^{-35})(5\times10^{13})(1800)=1.62\times10^{-17}\ \text{cm}^3,$$

so $w=2.53\times10^{-6}$ cm, or 25.3 nm. The peak is

$$C_0=\frac{0.75\,(5\times10^{13})}{2.53\times10^{-6}}=1.48\times10^{19}\ \text{cm}^{-3}.$$

This is 7.4 times $n_i$: extrinsic, though not overwhelmingly so. The diffusivity at the peak is $5.9\times10^{-16}$ cm$^2$/s, about fifteen times $D_i$.

In the ideal law, which ignores the solubility limit discussed in Stage 7, the half-width after 225 s is already 12.7 nm, and 14,400 s are needed to reach 50.6 nm. For comparison, constant diffusivity $D_i$ would give an rms width $\sqrt{2D_it}=\sqrt2\times2.68=3.8$ nm after 1800 s. The parabola's rms width is $w/\sqrt5=11.3$ nm.

## Stage 6: putting the intrinsic carriers back

At the edge $C$ passes through $n_i$, so (4) must fail there. In the ideal profile this happens where $1-x^2/w^2=1/7.41$, at $x=0.93w=23.5$ nm. Over the last 1.8 nm the true diffusivity tends to $D_i$ instead of zero. The sharp edge must therefore acquire a foot. To keep pace with the edge, atoms in the foot need $-(D_i/C)\,\partial C/\partial x\approx\dot w=w/(3t)$, so $C$ there falls roughly exponentially over a length $D_i/\dot w=3D_it/w\approx0.9$ nm. This is only a scale: in the neutral solution below, the local decay length is about 1.0 nm at $5\times10^{17}$ cm$^{-3}$, 0.8 nm at $10^{17}$ and 0.6 nm at $10^{15}$.

To measure it, I solved (2) with the full neutral hole density (3), without assuming $D\propto C$. The extrinsic limit is a test: raising $Q/n_i$ a hundredfold and lowering $D_it$ a hundredfold keeps the ideal $w$ fixed while $C_0/n_i$ rises to 741. The result then agreed with the parabola to 0.13 % of the peak.

For the actual numbers I also replaced local neutrality by Poisson's equation. The intrinsic screening length is 3.9 nm, larger than the edge region, so neutrality there is not obvious. A last calculation made 5 % of $D_i$, a rough share, independent of hole density, with the total $D_i$ held fixed. All three began with a sheet 1 nm thick.

| Model | Peak ($10^{19}$ cm$^{-3}$) | Half-peak depth (nm) | Depth at $10^{17}$ cm$^{-3}$ (nm) |
|---|---|---|---|
| Ideal parabola | 1.48 | 17.9 | 25.2 |
| Neutral, full $p$ | 1.48 | 17.8 | 26.9 |
| With Poisson | 1.49 | 17.9 | 27.1 |
| With Poisson and 5 % share | 1.51 | 17.6 | 26.8 |

The body of the layer hardly changes. With pairing in local equilibrium, the foot moves the $10^{17}$ cm$^{-3}$ level outward by 1.7 nm, or 7 % of its ideal depth. Poisson's equation adds less than 1 % to any entry. Doubling the grid spacing in that calculation changed its peak and foot depth by less than 2 %, so its correction is best read simply as small.

The last row is narrower because, at fixed $D_i$, less of the diffusivity is amplified by the holes. Reducing the amplified part to 0.95 suggests a width factor $0.95^{1/3}=0.983$; the half-peak depth falls by a similar 1.5 %.

**The late-time limit.** The peak falls as $t^{-1/3}$, so the extrinsic regime ends. Extrapolating (8), $C_0$ reaches $n_i$ when $w$ has grown by a factor 7.41, to about 190 nm. That takes $7.41^3\approx410$ times longer, about eight and a half days at the same temperature. That time marks the middle of a slow crossover, not its start: with the full neutral $p$, the growth exponent of the rms width is 0.34 at 1800 s, 0.35 at ten times longer, 0.38 at a hundred times, 0.41 at 410 times and 0.45 at 4000 times. At much later times the diffusivity is $D_i$ and the square-root law of Stage 1 takes over.

## Stage 7: how far to trust the 25 nm

The example represents a grown boron layer in a furnace anneal, with parameters of typical size but not measured for a particular wafer. Of the corrections estimated here within the equilibrium model, the largest comes from treating holes and ions as ideal, uncorrelated particles. Each charge attracts a screening cloud, which lowers its energy by $e^2/(8\pi\varepsilon\lambda)$ in linear screening theory, where $\varepsilon$ is the permittivity and $\lambda$ the screening length. At the peak this exceeds the intrinsic value by 15 meV per charge, compared with $k_BT=92$ meV. The neutral pair gains no such energy, so fewer pairs form.

Including this factor in $d(pC)/dC$ lowers $D$ at the peak by about 40 %. Since $w\propto D^{1/3}$, the width scale falls by about 15 %, to some 21 or 22 nm. The profile does not simply rescale, because the reduction is strongest where $C$ is high: with this factor switched on from 92 s, the neutral model's half-peak depth falls from 17.8 to about 15 nm, but its $10^{17}$ cm$^{-3}$ level only from 26.9 to about 25 nm. Removing a hole also weakens the screening of the other fixed ions; counting that as well would lower $D$ at the peak by about 50 %. This estimate is crude: the Coulomb coupling $e^2/(4\pi\varepsilon\lambda k_BT)$ is 0.67, whereas linear screening needs it to be small. It shows the likely size of the effect, not a correction to apply.

Other effects of the same model are smaller:

- **Degeneracy.** With a hole mass equal to the free-electron mass, $C_0$ is 0.087 of the valence-band effective density of states. Fermi statistics raise $D$ at the peak by 4.7 %, and the width scale by 1.5 %.
- **Solubility.** The ideal peak exceeds a rough limit of $4\times10^{19}$ cm$^{-3}$ for the first 92 s, 5 % of the anneal. If that time were simply lost, $w$ would fall by $1-0.949^{1/3}\approx1.7$ %. That is a low estimate if the excess boron sits in immobile clusters, which feed the layer only at the limiting concentration and so outlast the 92 s. Even clusters that dissolve without delay last about 290 s and narrow the ideal layer by about 3 % at 1800 s (by about 20 % at 225 s), and slow ones cost more.
- **Starting thickness.** A uniform sheet 1 nm thick has $\sigma_0=0.29$ nm. By (9), within the ideal law, its rms distance from the parabola cannot exceed that value.

Two assumptions of Stage 2 need particular care. The first is local equilibrium of the pairing reaction. A pair travels some distance before it breaks up, measured here as $\sqrt{D_{\rm pair}\tau_{\rm pair}}$ with a pair lifetime $\tau_{\rm pair}$ taken independent of $p$, and (2) requires that distance to be short compared with the features of the profile. If it were 2 nm, the $10^{17}$ cm$^{-3}$ level of the neutral model would lie near 31 nm instead of 26.9 nm, while the half-peak depth would fall only from 17.8 to 17.3 nm. At 4 nm the two depths would be about 38 and 16 nm. The foot is therefore much less certain than the body of the layer.

The second is the equilibrium interstitial concentration. Implantation damage or surface oxidation can supply excess interstitials and raise the diffusivity. If they raised $\beta$ uniformly tenfold throughout the anneal, $w$ would grow by $10^{1/3}=2.15$, to about 55 nm. A supersaturation varying in time or depth needs its own transport equation. A surface within reach of the layer also breaks the unbounded geometry. Neither case is included in the numerical output.

The cube root makes the width forgiving of errors in $D_i$, $Q$ and $t$. For the same reason, shortening the anneal is a weak way to keep a layer thin: at fixed temperature and dose, halving $w$ requires one eighth of the time within the ideal law. The rule fails once the shorter anneal leaves the peak near the solubility limit: in the example with clusters that dissolve without delay, 225 s gives about 10 nm, 0.41 of the 1800 s width.

## Numbers as computed

```
TESTS ON THE IDEAL LAW
fitted width exponent: 0.3294
largest shape error / peak: 0.0028
rms distance to parabola (grid cells), final w = 200 cells:
  t/t_end = 0: 12.757
  t/t_end = 0.001: 5.454
  t/t_end = 0.01: 1.821
  t/t_end = 0.1: 0.424
  t/t_end = 1: 0.093
extrinsic-limit shape error / peak: 0.0013
EXAMPLE INPUTS (rough, B in Si)
temperature: 800 C = 1073 K
n_i: 2.0e+18 cm^-3;  D_i: 4.0e-17 cm^2/s
dose: 5.0e+13 cm^-2;  time: 1800 s
IDEAL RESULT
beta: 4.00e-35 cm^5/s
w^3: 1.620e-17 cm^3
half-width w: 25.30 nm;  full width: 50.61 nm
peak C0: 1.482e+19 cm^-3;  C0/n_i: 7.41
D at peak: 5.93e-16 cm^2/s
  t = 60 s: w = 8.14 nm
  t = 225 s: w = 12.65 nm
  t = 1800 s: w = 25.30 nm
  t = 14400 s: w = 50.61 nm
half-peak depth: 17.89 nm
depth at 1e+17 cm^-3: 25.22 nm
FULLER MODELS: peak cm^-3, half-peak nm, 1e17-level nm
  neutral: 1.479e+19, 17.83, 26.89
  Poisson: 1.490e+19, 17.87, 27.05
  Poisson+D0: 1.512e+19, 17.61, 26.75
neutral_share used in last: 0.05
SIZES OF NEGLECTED EFFECTS
intrinsic length sqrt(D_i t): 2.68 nm
screening length, intrinsic: 3.87 nm
screening length, peak: 1.97 nm
N_v: 1.70e+20 cm^-3;  C0/N_v: 0.087
degeneracy, D at peak: +4.7 %
degeneracy, width scale: +1.5 %
correlation shift per charge: 15.3 meV
Coulomb coupling (small if << 1): 0.67
correlation, D at peak: -40 %
correlation, width scale: -15 %
rough solubility: 4.0e+19 cm^-3
peak above it until: 92 s, w = 9.38 nm
share of anneal: 5.1 %
rms width of 1 nm grown sheet: 0.29 nm
```
